# Crossing of Heavy- and Light-Hole Levels in a Tensile-Strained Quantum Well

## Question

A quantum well of width $L$ is grown along $z$. Tensile strain in its plane places the light-hole band edge $S=20$ meV above the heavy-hole edge on the electron energy scale. The growth-direction masses are $m_h=0.35$ and $m_l=0.09$ in units of the free-electron mass $m_0$. Hole energies are counted downward from the heavy-hole edge of the well, so the ground hole level is the one with the lowest hole energy. Until part (f) the barriers are infinite. Until part (g) the in-plane wavevector is zero and the attraction between electron and hole is left out. Use

$$A=\frac{\pi^2\hbar^2}{2m_0}=376.03\ \text{meV nm}^2 .$$

**(a)** Derive the lowest heavy-hole and light-hole energies.

**(b)** Find the width at which they cross. Show that it is unique, and say which level is the ground level on either side.

**(c)** How does the crossing respond to an error in $S$, and the level separation to an added monolayer of 0.283 nm?

**(d)** The strain-induced splitting of the band edges follows from
$$H_\varepsilon=-b\sum_{i=x,y,z}\left(J_i^2-\tfrac54\right)\varepsilon_{ii},$$
with spin-3/2 matrices $J_i$, $b=-2.0$ eV and $C_{12}/C_{11}=0.45$. The upper and lower faces of the layer are free of stress. What in-plane strain gives $S$? What phosphorus fraction does this mean for GaAsP on GaAs, if the GaP–GaAs mismatch is 3.6 %?

**(e)** The light hole also couples to the split-off band, which lies $\Delta=340$ meV lower. With $t=\hbar^2k^2/(2m_0)$, $1/m_h=\gamma_1-2\gamma_2$, $1/m_l=\gamma_1+2\gamma_2$ and $Q=q-2\gamma_2t$, the electron energies follow from
$$E_{\rm hh}=-\gamma_1t-Q,\qquad
\begin{pmatrix}-\gamma_1t+Q&\sqrt2\,Q\\ \sqrt2\,Q&-\gamma_1t-\Delta\end{pmatrix},$$
where $2q$ is the strain splitting without this coupling. How does the crossing move if $S=2q$, and if $S$ is the actual separation of the band edges?

**(f)** Replace the infinite barriers by a barrier $V=150$ meV above the heavy-hole edge in hole energy, common to both kinds of hole, with unchanged masses. Find the new crossing, explain the direction of its shift, and obtain the leading correction for high barriers.

**(g)** A calculation with uncoupled hole bands and only the lowest subband of each particle, at the width found in (b), gives exciton binding energies of 7.89 meV (heavy) and 8.94 meV (light). The in-plane hole masses are $1/(\gamma_1+\gamma_2)$ and $1/(\gamma_1-\gamma_2)$ respectively. Where do the two luminescence lines cross? What changes when the holes move in the plane?

**(h)** Judge the use of the crossing as a measure of width in a real well.

## Model answers

### (a) The two levels

Inside the well the envelope function of a hole with growth mass $m\,m_0$ obeys

$$-\frac{\hbar^2}{2m\,m_0}\frac{d^2\psi}{dz^2}=\mathcal E\,\psi ,$$

where $\mathcal E$ is measured from that hole's own band edge. The solution that vanishes at $z=0$ is $\sin kz$. Its vanishing at $z=L$ requires $kL=n\pi$, and the lowest state has $n=1$. Hence

$$\mathcal E=\frac{\hbar^2\pi^2}{2m\,m_0L^2}=\frac{A}{mL^2}.$$

The heavy-hole edge is the zero of energy. The light-hole edge is higher by $S$ in electron energy and therefore lower by $S$ in hole energy. This gives

$$E_h=\frac{A}{m_hL^2},\qquad E_l=\frac{A}{m_lL^2}-S .$$

A shift common to both band edges, such as that caused by the change of volume, drops out of the comparison.

### (b) The crossing width

The separation of the levels is

$$G(L)=E_l-E_h=\frac{A}{L^2}\left(\frac1{m_l}-\frac1{m_h}\right)-S .$$

Since $m_l<m_h$, the bracket is positive. $G$ then falls steadily from $+\infty$ at small $L$ to $-S$ at large $L$, and for $S>0$ it has one zero. Setting $G=0$ and solving for $L$,

$$L_c=\sqrt{\frac{A}{S}\left(\frac1{m_l}-\frac1{m_h}\right)}
=\pi\hbar\sqrt{\frac{1/m_l-1/m_h}{2m_0S}} .$$

The numbers are $1/m_l-1/m_h=11.1111-2.8571=8.2540$ and

$$L_c=\sqrt{\frac{376.03\times8.2540}{20}}\ \text{nm}=12.46\ \text{nm}.$$

At this width the light hole has a confinement energy of 26.92 meV. Subtracting 20 meV leaves 6.92 meV, which is the heavy-hole energy. A finite-difference diagonalization with the same masses and $S$ also puts the crossing at 12.457 nm.

In narrower wells $G>0$, and the heavy hole is the ground level: confinement, which penalizes the small mass, outweighs strain. In wider wells the light hole is the ground level. Both statements refer to zero in-plane wavevector; part (g) shows that near the crossing the lowest hole state lies at finite wavevector. With the coupled bands of part (g) this still holds at both widths tabulated below (by 0.4 meV at 10 nm and 1.4 meV at 15 nm), but not at 8 or 20 nm.

| $L$ (nm) | $E_h$ (meV) | $E_l$ (meV) | $G$ (meV) |
|---|---|---|---|
| 10 | 10.74 | 21.78 | 11.04 |
| 15 | 4.77 | −1.43 | −6.21 |

The negative light-hole energy at 15 nm means that the level lies above the heavy-hole band edge in electron energy. It is still below its own band edge.

As $S\to0$ the crossing moves to infinite width. For $S<0$, which is compressive strain, confinement and strain act in the same direction and there is no crossing.

### (c) Sensitivity

Differentiating $G$ gives

$$\frac{dG}{dL}=-\frac{2A}{L^3}\left(\frac1{m_l}-\frac1{m_h}\right).$$

At the crossing $A(1/m_l-1/m_h)=SL_c^2$, so

$$\left.\frac{dG}{dL}\right|_{L_c}=-\frac{2S}{L_c}=-3.21\ \text{meV/nm}.$$

One added monolayer changes the separation by $-3.21\times0.283=-0.91$ meV.

At fixed masses $L_c\propto S^{-1/2}$, and therefore

$$\frac{dL_c}{dS}=-\frac{L_c}{2S}=-0.31\ \text{nm/meV}.$$

An error of 1 meV in the strain splitting thus displaces the inferred width by slightly more than one monolayer.

### (d) The strain required

The stress normal to the layer vanishes:

$$C_{11}\varepsilon_{zz}+2C_{12}\varepsilon=0
\quad\Rightarrow\quad \varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\varepsilon ,$$

where $\varepsilon=\varepsilon_{xx}=\varepsilon_{yy}$. For spin 3/2, $J_x^2+J_y^2+J_z^2=15/4$, so

$$J_x^2+J_y^2-\tfrac52=\tfrac{15}4-J_z^2-\tfrac{10}4=-\left(J_z^2-\tfrac54\right).$$

The strain energy becomes

$$H_\varepsilon=-b\left(J_z^2-\tfrac54\right)(\varepsilon_{zz}-\varepsilon)
=b\left(J_z^2-\tfrac54\right)\left(1+\frac{2C_{12}}{C_{11}}\right)\varepsilon .$$

Heavy holes have $J_z=\pm3/2$, for which the first bracket is $+1$. Light holes have $J_z=\pm1/2$, for which it is $-1$. Because $b<0$ and $\varepsilon>0$, the heavy-hole edge goes down in electron energy and the light-hole edge goes up. Their separation is

$$S=2|b|\left(1+\frac{2C_{12}}{C_{11}}\right)\varepsilon .$$

Hence

$$\varepsilon=\frac{20}{2\times2000\times1.90}=0.263\ \%.$$

GaP has the smaller lattice constant, so GaAsP held to the lattice constant of GaAs is stretched. If the lattice constant varies linearly with composition, the phosphorus fraction is $0.263/3.6=7.3\ \%$.

### (e) Coupling to the split-off band

With infinite barriers every band has the same sine functions, and these are eigenfunctions of $k^2$. The matrix can therefore be used with the number $k=\pi/L$. Its upper eigenvalue, the light-hole level, is

$$E_{\rm lh}=-\gamma_1t+\frac{Q-\Delta+\sqrt{(Q+\Delta)^2+8Q^2}}2 .$$

Setting this equal to $E_{\rm hh}=-\gamma_1t-Q$ gives

$$\sqrt{(Q+\Delta)^2+8Q^2}=\Delta-3Q .$$

Squaring both sides,

$$\Delta^2+2Q\Delta+9Q^2=\Delta^2-6Q\Delta+9Q^2
\quad\Rightarrow\quad 8Q\Delta=0 .$$

The sole solution is $Q=0$, and it satisfies the equation before squaring. The coupling $\sqrt2\,Q$ vanishes at the same point. The physical reason is that strain and confinement enter the coupling in the same combination as they enter the heavy–light splitting, so when they balance in one they balance in the other.

The condition $Q=0$ reads $2q=4\gamma_2t$. Since $4\gamma_2=1/m_l-1/m_h$ and $t=A/L^2$, this is the result of (b) with $2q$ in place of $S$. If $S=2q$, the crossing stays at 12.46 nm. Diagonalizing the coupled matrix on a grid gives 12.457 nm as well.

If $S$ is instead the actual edge separation, $q$ must be found from the bulk edges, where $t=0$ and $Q=q$:

$$S=q+\frac{q-\Delta+\sqrt{\Delta^2+2q\Delta+9q^2}}2 .$$

Multiply by 2 and isolate the root:

$$2S+\Delta-3q=\sqrt{\Delta^2+2q\Delta+9q^2}.$$

Squaring cancels $9q^2$ and $\Delta^2$ and leaves

$$4S^2+4S\Delta=q(8\Delta+12S)
\quad\Rightarrow\quad 2q=\frac{2S(S+\Delta)}{2\Delta+3S}.$$

Numerically, $2q=40\times360/740=19.46$ meV. The crossing moves to

$$L=L_c\sqrt{\frac{S}{2q}}=12.457\sqrt{\frac{20}{19.46}}=12.63\ \text{nm},$$

an increase of 1.4 % relative to $L_c$. The meaning given to "20 meV" therefore matters at the level of 0.17 nm.

### (f) Finite barriers

Place the origin at the centre of the well. The lowest state is $\cos kz$ inside and decays as $e^{-\kappa|z|}$ outside. With equal masses, continuity of $\psi$ and $\psi'$ at $z=L/2$ requires

$$k\tan\frac{kL}2=\kappa,\qquad
k^2+\kappa^2=\frac{2m\,m_0U}{\hbar^2},$$

where $U$ is the depth of the well. For the heavy hole $U=V=150$ meV. The light-hole edge lies $S$ lower in hole energy while the barrier top is the same, so for the light hole $U=V+S=170$ meV.

The crossing condition is $\mathcal E_l-S=\mathcal E_h$. A numerical search between 4 and 20 nm gives

$$L=8.48\ \text{nm},\qquad \mathcal E_h=10.32\ \text{meV},\qquad \mathcal E_l=30.32\ \text{meV}.$$

Substitution confirms the root. With $\hbar^2/(2m_0)=A/\pi^2=38.10$ meV nm², the heavy hole has $k=0.308$ nm⁻¹ and $k\tan(kL/2)=1.13$ nm⁻¹, equal to $\kappa$. The light hole has $k=0.268$ nm⁻¹, and both sides are 0.574 nm⁻¹. The penetration depths $\delta=1/\kappa$ are 0.88 nm and 1.74 nm.

The direction and leading size of the shift follow from high barriers. The matching condition can be written

$$kL=\pi-2\arctan(k/\kappa)\approx\pi-2k\delta ,$$

valid for $k\delta\ll1$. Thus $k\approx\pi/(L+2\delta)$: the hole behaves as if the well were wider by $2\delta$. To first order in $\delta/L$,

$$\mathcal E\approx\frac{A}{mL^2}\left(1-\frac{4\delta}{L}\right).$$

Let $\mathcal E_l^0=26.92$ meV and $\mathcal E_h^0=6.92$ meV be the infinite-barrier confinement energies at $L_c$. The separation there changes by

$$\delta G=-\frac4{L_c}\left(\mathcal E_l^0\delta_l-\mathcal E_h^0\delta_h\right).$$

This is negative, because the light hole has both the larger energy and the larger penetration. To restore $G=0$ the width must change by $\delta L=-\delta G/(dG/dL)$. With $dG/dL=-2S/L_c$,

$$\delta L=-\frac{2}{S}\left(\mathcal E_l^0\delta_l-\mathcal E_h^0\delta_h\right),
\qquad \delta_{l,h}\approx\frac{\hbar}{\sqrt{2m_{l,h}m_0V}} .$$

The crossing moves to a narrower well. For $V=10$ eV the depths are 0.206 and 0.104 nm, so $\delta L=-0.48$ nm and the estimate is 11.98 nm. The full matching condition gives 11.97 nm. The correction decreases only as $V^{-1/2}$: even a barrier of 1 eV leaves the crossing at 10.92 nm. At 150 meV the parameter $4\delta_l/L$ is not small, so the expansion is not justified there. The leading formula nevertheless gives 8.52 nm, close to the full 8.48 nm: for these masses the shift follows $V^{-1/2}$ closely down to 150 meV.

### (g) Luminescence lines and in-plane motion

Both transitions share the same electron level and band gap. The photon energies contain $E_h-B_h$ and $E_l-B_l$, where $B$ is the binding energy. The lines coincide when

$$E_l-E_h=B_l-B_h=8.94-7.89=1.05\ \text{meV}.$$

Inserting the levels from (a), with the binding energies held at their values for $L_c$,

$$\frac{A}{L^2}\left(\frac1{m_l}-\frac1{m_h}\right)=S+1.05\ \text{meV},$$

$$L=12.457\sqrt{\frac{20}{21.05}}=12.14\ \text{nm}.$$

With uncoupled bands the lines therefore cross about 0.3 nm below the crossing of the levels. This underestimates the shift. With the four hole bands coupled ($\gamma_3=2.9$, axial approximation, infinite barriers) the binding energies at $L_c$ become about 8.7 and 10.8 meV, and the lines cross near 11.75 nm, about 0.7 nm below $L_c$.

The light hole is more strongly bound because its in-plane mass is the larger one. From the growth masses, $\gamma_1=6.984$ and $\gamma_2=2.063$, so the in-plane masses are 0.111 for the heavy hole and 0.203 for the light hole. With infinite barriers the probability density of the lowest subband does not depend on mass, so in this approximation both excitons feel the same averaged attraction. Admitting higher subbands raises the two binding energies by about 0.1 meV, to 8.00 and 9.04 meV, but changes their difference only to 1.04 meV and the line crossing to 12.15 nm. In a given potential a larger reduced mass lowers the kinetic energy of any trial state, and hence lowers the ground-state energy.

The crossing belongs to zero in-plane wavevector, where the heavy–light matrix of this model is diagonal. At finite wavevector the in-plane masses differ and off-diagonal terms appear. A four-band calculation with $\gamma_3=2.9$, infinite barriers and $L=L_c$ gives the separation of the two highest valence subbands. The wavevector along [100] is chosen so that the kinetic energy with the in-plane mass 0.111 equals $k_BT$:

| $T$ (K) | $k_BT$ (meV) | wavevector (nm⁻¹) | separation (meV) |
|---|---|---|---|
| 10 | 0.86 | 0.050 | 1.18 |
| 300 | 25.85 | 0.274 | 18.68 |

The difference of in-plane masses alone would give $2\gamma_2/(\gamma_1+\gamma_2)\times k_BT=0.39$ meV at 10 K, so the off-diagonal terms contribute appreciably even there. These wavevectors are only reference points, because the coupled subbands do not have the mass 0.111. At $L_c$ the highest subband has a negative hole mass near zero wavevector (inverse mass about $-5$ along [100] and $-6$ along [110]). Its lowest hole energy lies at about 0.21 nm⁻¹ along [100], 2.8 meV below the value at zero wavevector, and at about 0.29 nm⁻¹ along [110], 4.7 meV below. The separations there are about 14 and 22 meV. Within this model free holes in equilibrium therefore sample an average separation of about 19 meV at 10 K and about 14 meV at 300 K. The neighbourhood of the crossing is probed only by transitions at small wavevector, such as direct recombination with cold electrons (about 0.04 nm⁻¹ at 10 K, where the separation is below 1 meV). The position of a broad emission band at 300 K is a poor measure of the crossing at zero wavevector.

The displaced hole minimum also affects the excitons. The line crossings above refer to excitons with nearly zero centre-of-mass wavevector, which are the ones that couple directly to light. A trial state built on the hole minimum along [110] has a centre-of-mass wavevector of about 0.3 nm⁻¹, roughly ten times that of the photon. It lies at least 2.4 meV below the lowest zero-wavevector exciton at $L_c$ and at least 3.3 meV below it at 11.9 nm. Within this model the lowest exciton near the crossing is therefore indirect in momentum. At 10 K thermalized excitons would collect in these states, which cannot emit directly.

### (h) Use in a real well

The masses are roughly those of GaAs, and a GaAsP well with a few percent of phosphorus between AlGaAs barriers is a fitting real case. The strain of 0.26 % is modest. The barrier of 150 meV, the split-off energy, $\gamma_3$ and the elastic and deformation constants are rough typical values. Of the shifts calculated here, the largest comes from the finite barrier: with 150 meV the crossing lies at 8.5 nm, which is 32 % below $L_c$. The other shifts found here are $+0.17$ nm from the definition of $S$ and $-0.3$ nm from exciton binding with uncoupled bands, or about $-0.7$ nm with coupled bands. They were evaluated one at a time near 12.5 nm and should not simply be added to the finite-barrier result.

The value 12.5 nm is thus the answer for infinite barriers and not a growth target for this structure. To infer a width from an observed crossing, one needs the barrier height and $S$, a finite-barrier calculation of the exciton energies with coupled hole bands, and a spectrum in which the exciton lines are resolved. Absorption, reflectance or excitation spectra suit this better than cold luminescence, because the lowest exciton can be indirect in momentum (part (g)); with the 150 meV barrier the hole minimum still lies at finite wavevector, 3.4 meV below the level at zero wavevector along [110]. The coupling is needed even at low temperature, because a bound exciton contains in-plane wavevectors of the order of its inverse radius. The 8.5 nm is itself uncertain by several tenths of a nanometre. Barrier masses of about 0.38 and 0.106, typical of AlGaAs, move it to about 8.1 nm. The split-off coupling, which leaves the crossing unchanged only for infinite barriers, moves it to about 8.3 nm with $S=2q$. Barriers of 100 and 200 meV give 7.6 and 9.0 nm. Composition gradients, electric fields and the coupling of the light hole to the conduction band have not been included; an estimate from the bulk bands at $k=\pi/L$ puts the last effect at about $-0.1$ nm for infinite barriers. The exact crossing is also a property of the model. Electron–hole exchange couples the bright heavy- and light-hole excitons, which opens a gap of about 0.07 meV if the bulk exchange splitting is 0.02 meV. Inequivalent interfaces can mix the two hole levels even at zero wavevector. In a real well the lines may therefore show a small avoided crossing. The exciton energies use an electron mass of 0.067 and a relative permittivity of 12.9.

## Computed results

```
heavy, light growth-direction mass: 0.35, 0.09 m0
light-hole edge above heavy-hole edge S: 20.0 meV
A = pi^2 hbar^2/(2 m0): 376.03 meV nm^2
1/m_l, 1/m_h, difference: 11.1111, 2.8571, 8.2540
crossing width Lc, formula: 12.457 nm
crossing width, grid diagonalization: 12.457 nm
heavy level at Lc: 6.923 meV
light confinement energy at Lc: 26.923 meV
light level at Lc: 6.923 meV
L = 10 nm: heavy 10.74, light 21.78, gap 11.04 meV
L = 15 nm: heavy 4.77, light -1.43, gap -6.21 meV
gap slope at Lc: -3.211 meV/nm
monolayer (rough input): 0.283 nm
gap change per added monolayer: -0.91 meV
dLc/dS: -0.311 nm/meV
Luttinger gamma1, gamma2 from masses: 6.984, 2.063
gamma3 (rough input): 2.9
shear potential, C12/C11 (rough inputs): -2.0 eV, 0.45
tensile in-plane strain needed: 0.263 %
GaP-GaAs mismatch (rough input): 3.6 %
phosphorus fraction needed: 7.3 %
split-off energy (rough input): 0.34 eV
crossing with split-off, S uncoupled: 12.457 nm
uncoupled splitting if S is edge separation: 19.46 meV
crossing with split-off, S edge separation: 12.629 nm
heavy-hole barrier (rough input): 0.15 eV
crossing width with this barrier: 8.48 nm
relative change from Lc: -31.9 %
heavy level at finite-barrier crossing: 10.32 meV
penetration depth heavy, light: 0.88, 1.74 nm
crossing width, barrier 1 eV: 10.92 nm
crossing width, barrier 10 eV: 11.97 nm
electron mass, permittivity (rough inputs): 0.067 m0, 12.9
in-plane mass heavy, light: 0.111, 0.203 m0
exciton binding heavy, light: 7.89, 8.94 meV
exciton binding difference: 1.05 meV
crossing width of exciton lines: 12.14 nm
10 K: kT 0.86 meV, wavevector 0.050 1/nm, subband separation 1.18 meV
300 K: kT 25.85 meV, wavevector 0.274 1/nm, subband separation 18.68 meV
```
